# Dopants that are mostly neutral in the bulk charge up in depletion: a numerical check

```python
# Result under test: acceptors that are mostly neutral in neutral p-type
# material are almost all charged in a steady depletion region, so that the
# depletion width follows N_A - N_D and not the neutral hole density p0.
#
# Symbols: NA acceptors, ND charged compensating donors, p holes (cm^-3);
# EA acceptor level above the valence edge (eV), degeneracy 4 when neutral;
# mu Fermi level above the local valence edge (eV); VT = kT/q (V);
# psi band bending (V), zero in the bulk; u = psi/VT;
# f charged fraction of acceptors; p1 hole density at which f = 1/2.
# Lengths are in cm inside the program and in nm in the printout.
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
NA, ND = 1.0e17, 5.0e15
NNET = NA - ND
BARRIER, VR = 1.5, 20.0        # hole barrier (eV), reverse bias (V)
SIGMA = 1.0e-14                # rough hole capture cross section, cm^2
GAP, FCRIT = 3.26, 3.0         # rough gap (eV), breakdown field (MV/cm)


def charged_fraction(mu, EA, VT):
    """Gibbs average over one charged and four neutral states."""
    neutral_weights = [np.exp((EA - mu) / VT) for _ in range(4)]
    return 1.0 / (1.0 + sum(neutral_weights))


def material(T=300.0, EA=0.20, mass=1.0, epsr=9.7):
    m = SimpleNamespace(T=T, EA=EA, mass=mass, epsr=epsr)
    m.VT = kB * T / q
    m.eps = epsr * sc.epsilon_0 * 1e-2
    m.Nv = 2e-6 * (mass * m0 * kB * T / (2 * np.pi * hbar**2))**1.5
    m.p1 = m.Nv / 4 * np.exp(-EA / m.VT)
    b = ND + m.p1
    m.p0 = 2 * m.p1 * NNET / (b + np.sqrt(b * b + 4 * m.p1 * NNET))
    m.f0 = 1 / (1 + m.p0 / m.p1)
    # Fermi level found separately, by root search on the neutrality condition
    m.mu0 = brentq(lambda mu: NA * charged_fraction(mu, EA, m.VT) - ND
                   - m.Nv * np.exp(-mu / m.VT), 0.0, 1.0, xtol=1e-15)
    m.psi = BARRIER - m.mu0 + VR
    m.Voff = m.VT * (NA * np.log(1 / m.f0) + m.p0) / NNET
    m.W = np.sqrt(2 * m.eps * (m.psi - m.Voff) / (q * NNET))
    m.vth = 100 * np.sqrt(3 * kB * T / (mass * m0))
    m.ep = SIGMA * m.vth * m.p1
    m.L = np.sqrt(m.eps * m.VT / (q * NA))
    return m


def integrate_poisson(m, frozen=False):
    """Integrate Poisson's equation from the bulk towards the contact."""
    f_bulk = charged_fraction(m.mu0, m.EA, m.VT)

    def charge(u):
        mu = m.mu0 + m.VT * u
        f = f_bulk if frozen else charged_fraction(mu, m.EA, m.VT)
        return (NA * f - ND - m.Nv * np.exp(-mu / m.VT)) / NA

    h, start = 1e-4, 1e-5
    kappa = np.sqrt((charge(h) - charge(-h)) / (2 * h))
    u_max = 1.05 * m.psi / m.VT

    def reached(s, y):
        return y[0] - u_max
    reached.terminal = True
    return solve_ivp(lambda s, y: [y[1], charge(y[0])], (0, 3000),
                     [start, kappa * start], method="DOP853", rtol=1e-10,
                     atol=1e-13, dense_output=True, events=reached)


def locate(m, run, psi):
    """Scaled position and field (V/cm) where the band bending is psi."""
    s = brentq(lambda s: run.sol(s)[0] - psi / m.VT, 0, run.t[-1],
               xtol=1e-12)
    return s, m.VT * run.sol(s)[1] / m.L


def field_formula(m, psi):
    u, r = psi / m.VT, m.p0 / m.p1
    bracket = (NA * (u + np.log((1 + r * np.exp(-u)) / (1 + r)))
               - ND * u - m.p0 * (1 - np.exp(-u)))
    return np.sqrt(2 * q * m.VT * bracket / m.eps)


def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)


# ---- neutral material ----
a = material()
close(a.Nv * np.exp(-a.mu0 / a.VT), a.p0, 1e-9)
close(charged_fraction(a.mu0, a.EA, a.VT), a.f0, 1e-9)


# ---- kinetics, time in units of the emission time ----
def evolve(f_start, p_over_p1, en_over_ep, t):
    run = solve_ivp(lambda t, f: (1 - f) - f * (p_over_p1 + en_over_ep),
                    (0, t), [f_start], rtol=1e-10, atol=1e-12)
    return run.y[0, -1]


close(evolve(0.9, a.p0 / a.p1, 0, 40), charged_fraction(a.mu0, a.EA, a.VT),
      1e-6)
f_one_tau = evolve(a.f0, 0, 0, 1)
close(f_one_tau, 1 - (1 - a.f0) * np.exp(-1), 1e-7)
close(evolve(a.f0, 0, 0.5, 40), 1 / 1.5, 1e-6)

# ---- steady depletion region ----
run = integrate_poisson(a)
for bend in (1 * a.VT, 3 * a.VT, 8 * a.VT, 1.0, a.psi):
    close(locate(a, run, bend)[1], field_formula(a, bend), 1e-6)
s_contact, F = locate(a, run, a.psi)
close(a.eps * F / (q * NNET), a.W, 1e-6)


def capacitance(psi, h=0.02):
    up, down = locate(a, run, psi + h)[1], locate(a, run, psi - h)[1]
    return a.eps * (up - down) / (2 * h)


C_high, C_low = capacitance(a.psi), capacitance(a.psi - 15)
close(C_high, a.eps / a.W, 1e-4)
N_cv = 2 / (q * a.eps * (C_high**-2 - C_low**-2) / 15)
close(N_cv, NNET, 1e-3)

s_grid = s_contact - (np.arange(4000) + 0.5) / 4000 * a.W / a.L
mean_f = np.mean(charged_fraction(a.mu0 + a.VT * run.sol(s_grid)[0],
                                  a.EA, a.VT))
assert mean_f > 0.9 and a.f0 < 0.3
psi50 = a.VT * np.log(a.p0 / a.p1)
psi99 = a.VT * np.log(99 * a.p0 / a.p1)
close(charged_fraction(a.mu0 + psi99, a.EA, a.VT), 0.99, 1e-8)
s50 = locate(a, run, psi50)[0]
s99, F99 = locate(a, run, psi99)

# ---- acceptor charge frozen at its neutral value ----
frozen = integrate_poisson(a, frozen=True)
F_frozen = locate(a, frozen, a.psi)[1]
W_frozen = np.sqrt(2 * a.eps * (a.psi - a.VT) / (q * a.p0))
close(a.eps * F_frozen / (q * a.p0), W_frozen, 1e-6)
assert W_frozen > 2 * a.W

# ---- other temperatures and parameters ----
temps = [material(T=T) for T in (200.0, 300.0, 400.0, 500.0)]
variants = [material(EA=0.18), material(EA=0.22), material(mass=0.7),
            material(mass=1.5), material(epsr=10.0)]
for m in temps + variants:
    F_m = locate(m, integrate_poisson(m), m.psi)[1]
    close(m.eps * F_m / (q * NNET), m.W, 1e-6)
widths = [m.W for m in temps]
assert max(widths) / min(widths) < 1.01
assert temps[-1].f0 / temps[0].f0 > 5

# ---- sizes of neglected effects ----
F_SI, eps_SI = F * 100, a.eps * 100
image = np.sqrt(q * F_SI / (4 * np.pi * eps_SI))
pf_contact = np.sqrt(q * F_SI / (np.pi * eps_SI))
pf_99 = np.sqrt(q * F99 * 100 / (np.pi * eps_SI))


def tunnel_exponent(depth):
    """WKB exponent at an energy 'depth' (eV) below a triangular top."""
    scale = np.sqrt(2 * a.mass * m0 * q * depth) / hbar
    area = quad(lambda z: np.sqrt(1 - z), 0, 1)[0]
    return 2 * scale * area * depth / F_SI


best = minimize_scalar(lambda d: tunnel_exponent(d) - d / a.VT,
                       bounds=(1e-4, 1.0), method="bounded",
                       options={"xatol": 1e-9})
tunnel = -best.fun * a.VT
close(tunnel, (hbar * F_SI)**2 / (24 * a.mass * m0 * a.VT**2 * q), 1e-5)
p_leak = a.Nv * np.exp(-(BARRIER - image - tunnel) / a.VT)
en_ratio = 16 * np.exp(-(GAP - 2 * a.EA) / a.VT)
assert p_leak / a.p1 < 1e-6 and en_ratio < 1e-6 and F * 1e-6 < FCRIT

# ---- printout ----
nm = 1e7
print("INPUTS (rough values for Al-doped p-type 4H-SiC)")
print(f"acceptors NA = {NA:.2e} cm^-3, donors ND = {ND:.2e} cm^-3")
print(f"level EA = {a.EA:.2f} eV, hole mass = {a.mass:.1f} m0")
print(f"temperature = {a.T:.0f} K, permittivity = {a.epsr:.1f}")
print(f"barrier = {BARRIER:.2f} eV, reverse bias = {VR:.1f} V")
print(f"capture cross section = {SIGMA:.1e} cm^2")
print("NEUTRAL MATERIAL")
print(f"VT = {a.VT:.5f} V, Nv = {a.Nv:.3e} cm^-3")
print(f"p1 = {a.p1:.3e} cm^-3, p0 = {a.p0:.3e} cm^-3")
print(f"p0/p1 = {a.p0/a.p1:.3f}, Fermi level = {a.mu0:.4f} eV")
print(f"charged acceptor fraction f0 = {100*a.f0:.2f} %")
print("STEADY DEPLETION REGION")
print(f"total band bending = {a.psi:.3f} V")
print(f"offset Voff = {a.Voff:.4f} V")
print(f"NA - ND = {NNET:.3e} cm^-3")
print(f"width W = {a.W*nm:.1f} nm, contact field = {F*1e-6:.3f} MV/cm")
print(f"mean charged fraction over W = {100*mean_f:.2f} %")
print(f"capacitance = {C_high*1e9:.2f} nF/cm^2")
print(f"density from 1/C^2 slope, 5 to 20 V = {N_cv:.3e} cm^-3")
print("EDGE: bending/VT, distance from contact nm, p cm^-3, charged %")
for u in (1, 2, 4, 6, 8):
    s = locate(a, run, u * a.VT)[0]
    f = charged_fraction(a.mu0 + u * a.VT, a.EA, a.VT)
    depth = (s_contact - s) * a.L * nm
    print(f"  {u:d}  {depth:.1f}  {a.p0*np.exp(-u):.2e}  {100*f:.2f}")
print(f"bending at 50 % = {psi50:.4f} V, at 99 % = {psi99:.4f} V")
print(f"distance from 50 % to 99 % point = {(s99-s50)*a.L*nm:.1f} nm")
print("ACCEPTOR CHARGE FROZEN AT f0 (mistaken steady picture)")
print(f"width = {W_frozen*nm:.0f} nm, ratio to W = {W_frozen/a.W:.3f}")
print(f"contact field = {F_frozen*1e-6:.3f} MV/cm")
print(f"emission time = {1e9/a.ep:.2f} ns")
print(f"charged fraction after one emission time = {100*f_one_tau:.1f} %")
print(f"2 pi (1 MHz) x emission time = {2*np.pi*1e6/a.ep:.3f}")
print("TEMPERATURE: T K, f0 %, p0 cm^-3, W nm, emission time s")
for m in temps:
    print(f"  {m.T:.0f}  {100*m.f0:.2f}  {m.p0:.2e}  {m.W*nm:.1f}"
          f"  {1/m.ep:.2e}")
print("VARIANTS at 300 K: EA eV, mass m0, permittivity, f0 %, W nm")
for m in variants:
    print(f"  {m.EA:.2f}  {m.mass:.1f}  {m.epsr:.1f}  {100*m.f0:.2f}"
          f"  {m.W*nm:.1f}")
print("NEGLECTED EFFECTS")
print(f"field / rough breakdown field {FCRIT:.1f} MV/cm = "
      f"{F*1e-6/FCRIT:.2f}")
print(f"image-force lowering of barrier = {image:.3f} eV")
print(f"effective lowering by tunnelling = {tunnel:.3f} eV")
print(f"leakage holes / p1 = {p_leak/a.p1:.1e}")
print(f"degeneracy correction p0/(2^1.5 Nv) = {a.p0/(2**1.5*a.Nv):.1e}")
print(f"electron/hole emission, rough gap {GAP:.2f} eV = {en_ratio:.1e}")
print(f"Poole-Frenkel lowering at contact = {pf_contact:.3f} eV")
print(f"field at 99 % point = {F99*1e-6:.4f} MV/cm")
print(f"Poole-Frenkel lowering at 99 % point = {pf_99:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough values for Al-doped p-type 4H-SiC)
acceptors NA = 1.00e+17 cm^-3, donors ND = 5.00e+15 cm^-3
level EA = 0.20 eV, hole mass = 1.0 m0
temperature = 300 K, permittivity = 9.7
barrier = 1.50 eV, reverse bias = 20.0 V
capture cross section = 1.0e-14 cm^2
NEUTRAL MATERIAL
VT = 0.02585 V, Nv = 2.509e+19 cm^-3
p1 = 2.739e+15 cm^-3, p0 = 1.272e+16 cm^-3
p0/p1 = 4.643, Fermi level = 0.1961 eV
charged acceptor fraction f0 = 17.72 %
STEADY DEPLETION REGION
total band bending = 21.304 V
offset Voff = 0.0506 V
NA - ND = 9.500e+16 cm^-3
width W = 489.7 nm, contact field = 0.868 MV/cm
mean charged fraction over W = 98.37 %
capacitance = 17.54 nF/cm^2
density from 1/C^2 slope, 5 to 20 V = 9.500e+16 cm^-3
EDGE: bending/VT, distance from contact nm, p cm^-3, charged %
  1  496.7  4.68e+15  36.93
  2  481.0  1.72e+15  61.41
  4  465.2  2.33e+14  92.16
  6  455.4  3.15e+13  98.86
  8  447.8  4.27e+12  99.84
bending at 50 % = 0.0397 V, at 99 % = 0.1585 V
distance from 50 % to 99 % point = 32.1 nm
ACCEPTOR CHARGE FROZEN AT f0 (mistaken steady picture)
width = 1339 nm, ratio to W = 2.734
contact field = 0.318 MV/cm
emission time = 3.13 ns
charged fraction after one emission time = 69.7 %
2 pi (1 MHz) x emission time = 0.020
TEMPERATURE: T K, f0 %, p0 cm^-3, W nm, emission time s
  200  5.53  5.32e+14  490.0  3.37e-07
  300  17.72  1.27e+16  489.7  3.13e-09
  400  43.26  3.83e+16  489.3  2.54e-10
  500  67.54  6.25e+16  488.7  5.10e-11
VARIANTS at 300 K: EA eV, mass m0, permittivity, f0 %, W nm
  0.18  1.0  9.7  23.90  489.9
  0.22  1.0  9.7  13.26  489.5
  0.20  0.7  9.7  14.48  489.8
  0.20  1.5  9.7  22.42  489.7
  0.20  1.0  10.0  17.72  497.3
NEGLECTED EFFECTS
field / rough breakdown field 3.0 MV/cm = 0.29
image-force lowering of barrier = 0.114 eV
effective lowering by tunnelling = 0.036 eV
leakage holes / p1 = 1.9e-19
degeneracy correction p0/(2^1.5 Nv) = 1.8e-04
electron/hole emission, rough gap 3.26 eV = 1.4e-47
Poole-Frenkel lowering at contact = 0.227 eV
field at 99 % point = 0.0619 MV/cm
Poole-Frenkel lowering at 99 % point = 0.061 eV
ALL CHECKS PASSED
```
